\section*{Fractional translations, FFT grids and the symmetrization of densities in diamond}

\section{What symmetrization does}

\textbf{Q:} My plane-wave calculation on a diamond-structure crystal refuses an $18\times18\times18$ grid when it symmetrizes the density in real space, but accepts $16$ and $20$. Before we come to the grid: why must the density be symmetrized at all?

\textbf{A:} Because the density of a general k-point lacks the crystal's symmetry, so a sum over k-points that has been cut down to symmetry-inequivalent ones lacks it too.

Write positions as $\mathbf r=\sum_i u_i\mathbf a_i$, where $\mathbf a_i$ are the edges of the computational cell. A space-group operation $\{W|w\}$ takes $u$ to $Wu+w$. Both $W$ and $W^{-1}$ are integer matrices, because they map the lattice of cells onto itself. The operation moves a density $\rho$ to
\begin{equation}
(O\rho)(u)=\rho\big(W^{-1}(u-w)\big),
\end{equation}
since the value now found at $u$ came from the point that the operation carries to $u$. Symmetrization is the average
\begin{equation}
\rho_{\rm sym}=\frac1M\sum_{\{W|w\}}O\rho ,
\label{avg}
\end{equation}
over the $M$ operations that differ by more than a whole cell translation. A further operation merely permutes the terms of this sum, so $\rho_{\rm sym}$ is invariant, and averaging it again changes nothing.

The Hamiltonian commutes with every operation. An operation therefore carries the occupied states at $\mathbf k$ into those at the rotated $\mathbf k$, provided a gap separates occupied from empty states there. The average (\ref{avg}) of one k-point's density is thus the average over all rotated k-points, the star of $\mathbf k$, without the work of computing them.

\section{The condition on the grid}

\textbf{Q:} That looks like a matter of moving grid values around. What can go wrong?

\textbf{A:} The values you need may not be on the grid. Take $N$ points along each edge, $u=n/N$ with integer $n=(n_1,n_2,n_3)$. The source point is
\begin{equation}
W^{-1}\Big(\frac nN-w\Big)=\frac{n'}N,\qquad n'=W^{-1}(n-Nw).
\end{equation}
If $Nw$ is an integer vector, $n'$ is one too, because $W^{-1}$ is integer. Conversely, if $n'$ is integer, so is $Wn'=n-Nw$, and hence $Nw$. The condition for relabelling grid points is therefore
\begin{equation}
Nw\in\mathbb Z^3\quad\text{for every operation.}
\label{cond}
\end{equation}
When it fails for an operation, not one grid point has its source on the grid. I have taken equal sizes along the three edges; with unequal sizes, a rotation that exchanges edges can fail even when $w=0$.

\textbf{Q:} Where does the number four come from in diamond?

\textbf{A:} From the offset between its two sublattices. In the cubic cell of edge $a$, put an atom at the origin. One sublattice is face-centred cubic; the other is the same lattice displaced by $\tau=(\tfrac14,\tfrac14,\tfrac14)$. Of the 48 rotations and reflections of a cube, 24 preserve the tetrahedron of neighbours around an atom and need no translation. The other 24 exchange the sublattices and need $\tau$. An example is the inversion
\begin{equation}
J:\quad u\to-u+\tau ,
\end{equation}
which takes $0$ to $\tau$ and $\tau$ to $0$. Each may be followed by one of the four face-centring translations, $0$, $(0,\tfrac12,\tfrac12)$, $(\tfrac12,0,\tfrac12)$ and $(\tfrac12,\tfrac12,0)$, so $M=48\times4=192$.

All translations are multiples of $\tfrac14$, so $N$ divisible by four is sufficient. With this origin it is also necessary, because $N\tau$ must be integer.

\textbf{Q:} Could I not move the origin, or the grid, to remove the quarter?

\textbf{A:} Not in the cubic cell. With a new origin at $s$, coordinates become $u'=u-s$, and
\begin{equation}
u'\to W(u'+s)+w-s=Wu'+\big(w+Ws-s\big).
\label{shift}
\end{equation}
Consider the fourfold rotation about $z$. It does not preserve the tetrahedron, so it comes with $\tau$ plus a centring translation, and $w_z=\tfrac14$ or $\tfrac34$. The rotation leaves the $z$ component of $s$ alone, so $(Ws-s)_z=0$ and $w_z$ survives every choice of origin. Hence $N/4$ or $3N/4$ must be an integer, and either requires $N$ to be divisible by four.

\textbf{Q:} Does the same rule hold in the two-atom primitive cell?

\textbf{A:} Only for some origins. Take $\mathbf a_1=\tfrac a2(0,1,1)$, $\mathbf a_2=\tfrac a2(1,0,1)$, $\mathbf a_3=\tfrac a2(1,1,0)$. A vector $(x,y,z)$, in units of $a$, has primitive coordinates
\begin{equation}
v=(-x+y+z,\;x-y+z,\;x+y-z).
\end{equation}
Then $\tau$ is again $(\tfrac14,\tfrac14,\tfrac14)$, and an atom at the origin again demands a multiple of four.

Now put the origin at a bond centre, $s=\tau/2$. The 24 tetrahedral operations permute the components of $s$ and reverse an even number of signs. By (\ref{shift}) their translations become $Ws-s$, which is zero or has two components equal to $-\tfrac14$. For instance, $(-\tfrac14,-\tfrac14,0)$ has $v=(0,0,-\tfrac12)$: a half, not a quarter. The inversion acquires $\tau-2s=0$, and combining it with the others only reverses signs. An even $N$ is then enough.

This does not contradict the fourfold argument. A primitive grid point has $z=a(n_1+n_2)/(2N)$, so its planes are $a/(2N)$ apart, and a quarter of the cubic edge is $N/2$ of these spacings.

\section{The same average in reciprocal space}

\textbf{Q:} Why does the difficulty disappear when the program symmetrizes Fourier coefficients?

\textbf{A:} Because a translation, however it compares with the grid spacing, multiplies a plane wave by a known phase. With cell volume $\Omega$ and integer vectors $h$, write
\begin{equation}
\rho(u)=\frac1\Omega\sum_hF(h)\,e^{2\pi i h\cdot u},
\end{equation}
so that $F(0)$ is the number of electrons per cell. Insert the source point and move $W^{-1}$ onto $h$ by transposition:
\begin{align}
(O\rho)(u)&=\frac1\Omega\sum_hF(h)\,e^{2\pi i h\cdot W^{-1}(u-w)}\nonumber\\
&=\frac1\Omega\sum_hF(h)\,e^{2\pi i (W^{-T}h)\cdot(u-w)}.
\end{align}
Name the new wave vector $h'=W^{-T}h$, so $h=W^Th'$. This is a one-to-one relabelling of integer vectors, giving
\begin{equation}
(O\rho)(u)=\frac1\Omega\sum_{h'}\Big[e^{-2\pi i h'\cdot w}F(W^Th')\Big]e^{2\pi i h'\cdot u}.
\end{equation}
The bracket is the new coefficient. Averaging over the group,
\begin{equation}
F_{\rm sym}(h)=\frac1M\sum_{\{W|w\}}e^{-2\pi i h\cdot w}F(W^Th).
\label{recip}
\end{equation}
No $N$ appears. For $h=(1,1,1)$ and $w=\tau$ the phase is $e^{-3\pi i/2}=i$ on every grid. The rotation takes an integer vector to an integer vector of the same physical length, so a sphere of wave vectors is mapped onto itself.

\textbf{Q:} Then any grid will do?

\textbf{A:} Any grid that holds the density. At the points $n/N$, the waves $h$ and $h+Ng$, with integer $g$, have equal values, so their coefficients cannot be told apart. If the density has $|h_i|\le6$, there are 13 values per axis and 13 points suffice. This is a condition on resolution, not on divisibility: 8 is divisible by four but too coarse for such a density.

\textbf{Q:} So is real space itself at fault?

\textbf{A:} No, the fault lies in relabelling points. The off-grid values can be obtained by evaluating the Fourier series there. For a density held by the grid this is exact, and it is (\ref{recip}) carried out in another order.

\section{What rounding would do}

\textbf{Q:} On my 18-point grid a quarter of the cell is 4.5 steps. Why not round to 5?

\textbf{A:} Apply the fourfold operation four times. The rotation returns to the identity, and the translation along $z$ should add up to one whole cell, 18 steps. The rounded version moves 20. A shift of $m$ steps closes on this periodic grid if $4m$ is a multiple of 18, hence if $m$ is a multiple of 9. That describes $w_z=0$ or $\tfrac12$, which is not the diamond operation.

The damage can be calculated for $N=4q+2$. Half of the 192 operations have translations made of halves, which fit the even grid. In the other half, every component is $\tfrac14$ or $\tfrac34$. Since $N/4=q+\tfrac12$ and $3N/4=3q+\tfrac32$, rounding upwards adds half a step to each component:
\begin{equation}
\tilde w=w+\frac1{2N}(1,1,1).
\end{equation}
Let $A(h)$ and $B(h)$ be the averages of $e^{-2\pi i h\cdot w}F(W^Th)$ over the first and second halves. The extra translation gives $B$ a phase, so
\begin{equation}
F_{\rm round}(h)=\tfrac12\big[A(h)+e^{-i\pi\sigma/N}B(h)\big],\quad \sigma=h_1+h_2+h_3 .
\end{equation}

For the density of one k-point, $A=B$. The inversion $J$ turns it into the density at $-\mathbf k$. With a real Hamiltonian, the complex conjugate of a state at $\mathbf k$ is a state at $-\mathbf k$ with the same energy and density. So $J$ leaves the density unchanged. Every operation of the second half is $J$ followed by one of the first half, so the two averages agree, and both equal $F_{\rm sym}=\tfrac12(A+B)$. Taking out half the phase,
\begin{align}
F_{\rm round}(h)&=\tfrac12\big(1+e^{-i\pi\sigma/N}\big)F_{\rm sym}(h)\nonumber\\
&=e^{-i\pi\sigma/2N}\cos\!\Big(\frac{\pi\sigma}{2N}\Big)F_{\rm sym}(h).
\label{round}
\end{align}
The first line is the average of the correct density and a copy displaced by half a step along each axis. In the second line, the phase is a rigid displacement by a quarter step along each axis. The cosine is the smaller effect, of second order in $\sigma/N$, but no displacement can undo it: it differs between $(1,1,1)$, with $\sigma=3$, and the equivalent $(-1,1,1)$, with $\sigma=1$. Symmetry demands equal moduli for these two, wherever the origin is, so the rounded average has broken the symmetry it was meant to restore.

\section{A computed case}

\textbf{Q:} How large is this in numbers?

\textbf{A:} Take a model crystal with the diamond structure, $a=10$ bohr and 32 electrons per cubic cell, filling 16 bands in pairs. The electrons do not interact; they move in a fixed local potential whose Fourier coefficients are $-0.10$, $0.02$ and $0.04$ hartree for $|h|^2=3$, $8$ and $11$, each times the mean of $e^{-2\pi i h\cdot u_j}$ over the eight atoms $u_j$. The plane-wave cutoff is 2 hartree, and the density then has $|h_i|\le6$.

I use the single point $\mathbf k=(0.1,0.2,0.3)\,2\pi/a$. The reference is the mean density of separate diagonalizations at all 48 members of its star, which involves no symmetrization. The smallest gap above band 16 on the star is 0.068 hartree, so the occupied states are well defined. Errors are root-mean-square density differences from this reference, divided by the mean density. The one-k density itself has an error of 0.046. Relabelling with rounded translations gives:

\begin{center}
\begin{tabular}{ccc}
$N$ & operations that fit & error\\
14 & 96 & 0.131\\
15 & 24 & 0.064\\
16 & 192 & $1\times10^{-15}$\\
18 & 96 & 0.103\\
20 & 192 & $7\times10^{-16}$\\
34 & 96 & 0.055
\end{tabular}
\end{center}

Formula (\ref{recip}) has an error below $10^{-15}$ on all six grids, and also on a $13\times15\times18$ grid. On the $8\times8\times8$ grid, aliasing leaves an error of $1.4\times10^{-3}$ even when just the coefficients with $|h_i|\le3$ are compared.

\textbf{Q:} At $N=18$ the rounded result is worse than no symmetrization?

\textbf{A:} By this measure, yes, and so it is on every incommensurate grid in the table. The comparison is not general: the one-k error depends on the k-point and not on the grid, while the rounding error shrinks as the grid is refined through the sizes $N=4q+2$. Most of the error is the rigid displacement, which counts because the atoms have not moved with the density: for $(1,1,1)$ at $N=18$, (\ref{round}) changes the coefficient by $\sin15^\circ=0.26$ of its modulus, while the cosine alone would change it by $1-\cos15^\circ=0.034$. The moduli show the part that no displacement can explain. For $(1,1,1)$ and $(-1,1,1)$ the one-k density has 5.759 and 5.997 electrons, and the star average has 5.9875 for both. Equation (\ref{round}) predicts
\begin{align}
5.9875\times\cos15^\circ&=5.9875\times0.9659=5.783,\\
5.9875\times\cos5^\circ&=5.9875\times0.9962=5.965,
\end{align}
and relabelling on the grid gives these values. A second rounded symmetrization changes the density again, by 0.021 of the mean density, whereas a true group average, applied a second time, leaves its own result unchanged.

\textbf{Q:} Would a finer grid cure it?

\textbf{A:} Slowly. From (\ref{round}), the relative error of a coefficient is
\begin{equation}
\Big|\tfrac12\big(1+e^{-i\pi\sigma/N}\big)-1\Big|=\Big|\sin\frac{\pi\sigma}{2N}\Big|\approx\frac{\pi|\sigma|}{2N}
\end{equation}
when $|\sigma|\ll N$. This first-order term comes from the displacement; the change of modulus, $1-\cos(\pi\sigma/2N)\approx\tfrac12(\pi\sigma/2N)^2$, falls as $1/N^2$. Going from $N=18$ to 34 should multiply the error by about $18/34=0.53$; the computed factor is 0.54. Odd sizes need a separate count, because the face-centring halves are then rounded as well.

\section{What reciprocal space does not repair}

\textbf{Q:} If I symmetrize in reciprocal space, can I forget about commensurability?

\textbf{A:} For the density, yes, but the grid itself still lacks the symmetry, and this shows when a nonlinear function is evaluated point by point. Take the local exchange potential $v_x=-(3\rho/\pi)^{1/3}$ of a symmetric density. Its true coefficients $V(h)$ extend beyond those of $\rho$, and the grid returns the aliased sum
\begin{equation}
V_N(h)=\sum_gV(h+Ng).
\end{equation}
Symmetry of the true function means $V(h)=e^{-2\pi i h\cdot w}V(W^Th)$. Applied to each term,
\begin{equation}
V(h+Ng)=e^{-2\pi i h\cdot w}\,e^{-2\pi i Ng\cdot w}\,V(W^Th+NW^Tg).
\end{equation}
If $Nw$ is integer, the middle factor is 1, and summing over $g$ shows that $V_N$ has the full symmetry. For $N=18$ and $w=\tau$ it is $e^{-9\pi i(g_1+g_2+g_3)}=(-1)^{g_1+g_2+g_3}$, so some aliased terms enter with the wrong sign.

In the model crystal, the largest resulting violation among coefficients with $|h_i|\le6$ is $9\times10^{-8}$ hartree at $N=18$, against about $10^{-15}$ hartree at 16 and 20. It is small because the aliased terms have at least one $|h_i|\ge12$. The potential can be symmetrized by (\ref{recip}) in its turn. That restores the symmetry of the coefficients with $|h_i|<N/2$. Those with some $|h_i|=N/2$ must be discarded: on the 18-point grid $h_i=9$ and $h_i=-9$ are the same coefficient, yet a quarter translation gives them opposite phases. The aliasing error that respects the symmetry is not removed.

\textbf{Q:} So what should I do with my 18-point grid?

\textbf{A:} If it resolves your density, keep it and symmetrize the Fourier coefficients. If your program can only relabel points, use 20 in the cubic cell. In the primitive cell with a bond centre at the origin, 18 is already commensurate. The numerical check finds the 192 operations from the atomic positions and tests the grid conditions, (\ref{recip}) and (\ref{round}).

\section*{Numbers as computed}
\begin{verbatim}
operations in the cubic cell: 192
fourfold z operation, w_z (cell edges): [0.25, 0.75]
N must be a multiple of:
  cubic cell, atom at origin: 4
  cubic cell, bond centre at origin: 4
  primitive cell, atom at origin: 4
  primitive cell, bond centre at origin: 2
cell edge: 10.0 bohr; cutoff: 2.0 hartree
electrons per cell: 32; plane waves: 132
form factor at |h|^2 = 3: -0.10 hartree
form factor at |h|^2 = 8: 0.02 hartree
form factor at |h|^2 = 11: 0.04 hartree
k in units of 2 pi/a: [0.1, 0.2, 0.3] ; star members: 48
smallest gap above band 16 on the star: 0.0677 hartree
errors: rms density difference / mean density, against the star
one k, not symmetrized: 0.04556
N, operations keeping the grid, grid error, reciprocal error
  14   96  1.307e-01  8.7e-16
  15   24  6.429e-02  8.6e-16
  16  192  1.117e-15  7.7e-16
  18   96  1.027e-01  9.0e-16
  20  192  7.297e-16  5.9e-16
  34   96  5.499e-02  8.7e-16
reciprocal, grid 13 x 15 x 18: 8.8e-16
reciprocal, grid 8 x 8 x 8, |h_i| <= 3 only: 1.36e-03
Fourier formula against definition, relative: 2.2e-15
N = 18: quarter cell = 4.5 steps, rounded to 5
N = 18: four rounded screws move 20 steps, cell has 18
N = 18: half a grid step: 0.2778 bohr along each axis
moduli of F in electrons: (1,1,1), (-1,1,1)
  one k: 5.75906, 5.99736
  star: 5.98746, 5.98746
  reciprocal: 5.98746, 5.98746
  grid N = 18: 5.78344, 5.96467
rounding factors, N = 18: 0.96593, 0.99619
grid error ratio N = 34 to N = 18: 0.5354; 18/34 = 0.5294
N = 18, change on a second grid symmetrization: 2.126e-02
exchange potential, largest symmetry violation (hartree):
  N = 16: 1.28e-15
  N = 18: 9.22e-08
  N = 20: 6.66e-16
\end{verbatim}
